**Hydridic hydrogen in silane: charges and ion-loss energies**

The program computes the charge on hydrogen in SiH4, CH4, H2O and HCl by two definitions: the Hirshfeld charge, which shares the electron density, and the polar charge, which is the averaged change of the dipole when an atom moves. It asserts that both are negative in silane, positive in water and HCl, and small in methane; the output gives −0.089 e and −0.271 e for silane. The polar charge found by moving a hydrogen is asserted to agree with minus one quarter of that found by moving silicon. For a two-orbital bond, the charge formula and its sign rule are tested against matrix diagonalization, with and without overlap. D_p and D_h are the energies needed to remove H+ and H− in vacuum with the other nuclei fixed, and chi is the Mulliken electronegativity, half the energy difference between cation and anion. The program asserts that H− is cheaper to remove than H+ from silane and methane, that the reverse holds for HCl, and that silane loses either ion more cheaply than methane. It also asserts that the Hirshfeld charge on hydrogen in silane stays negative with PBE0 and with bonds changed by 0.01 nm, and that this charge is less negative in SiHCl3. The polar charge is not computed for SiHCl3 and need not follow the same order. The output shows that binding a proton to one water molecule releases 7.45 eV, more than the 4.59 eV difference between D_p and D_h in silane. This does not show that the order of the two costs reverses in water, because water also binds SiH3+, which lowers the cost of losing H−, and the program does not compute that binding.

## Numerical verification

```python
"""
Result under test: hydrogen bound to silicon in silane is hydridic (negative
partial charge), unlike the protic hydrogen of water or hydrogen chloride.

Symbols
  Hirshfeld charge : nuclear charge minus the density share of an atom, shared
                     in proportion to spherical free-atom densities
  polar charge     : one third of the trace of d(dipole)/d(atom position)
  D_p, D_h         : energy to remove H+ or H- with the other nuclei frozen
  chi              : Mulliken electronegativity, (E(cation) - E(anion)) / 2
Charges are in e, energies are printed in eV, input lengths are in angstrom.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft, cc, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
BIG, SMALL = "aug-cc-pvdz", "def2-svp"
CORNERS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def tetrahedral(center, ligands, lengths):
    atoms = [(center, np.zeros(3))]
    for ligand, length, corner in zip(ligands, lengths, CORNERS):
        atoms.append((ligand, length * corner))
    return atoms


def planar(center, length):
    atoms = [(center, np.zeros(3))]
    for angle in np.arange(3) * 2 * np.pi / 3:
        atoms.append(("H", length * np.array([np.cos(angle), np.sin(angle), 0])))
    return atoms


def mean_field(atoms, basis=BIG, charge=0, spin=0, guess=None):
    mol = gto.M(atom=[(s, tuple(p)) for s, p in atoms], basis=basis,
                charge=charge, spin=spin, verbose=0)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    if not mf.converged:
        mf = mf.newton()
        mf.kernel()
    assert mf.converged
    return mf


def hirshfeld(mol, density_matrix):
    grid = dft.gen_grid.Grids(mol)
    grid.level = 2
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    density = np.sum((ao @ density_matrix) * ao, axis=1)
    free_dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    free = []
    for start, stop in mol.aoslice_by_atom()[:, 2:4]:
        part = ao[:, start:stop]
        free.append(np.sum((part @ free_dm[start:stop, start:stop]) * part, axis=1))
    free = np.array(free)
    nuclear = mol.atom_charges()
    # The free-atom reference densities must hold the right electron numbers.
    assert np.allclose(free @ grid.weights, nuclear, atol=0.02)
    total = free.sum(axis=0)
    safe = total > 1e-14
    share = np.zeros_like(free)
    share[:, safe] = free[:, safe] / total[safe]
    charges = nuclear - share @ (grid.weights * density)
    assert abs(charges.sum()) < 0.01
    return charges


def mulliken(mf):
    mol = mf.mol
    populations = np.einsum("ij,ji->i", mf.make_rdm1(), mf.get_ovlp())
    return np.array([z - populations[a:b].sum() for z, (a, b) in
                     zip(mol.atom_charges(), mol.aoslice_by_atom()[:, 2:4])])


def polar_charge(atoms, moved, axis_weights, guess):
    step = 0.01
    result = 0.0
    for axis, weight in axis_weights.items():
        dipoles = []
        for sign in (1, -1):
            shifted = [(s, np.array(p, dtype=float)) for s, p in atoms]
            shifted[moved][1][axis] += sign * step * BOHR
            mf = mean_field(shifted, guess=guess)
            dipoles.append(mf.dip_moment(unit="AU", verbose=0)[axis])
        result += weight * (dipoles[0] - dipoles[1]) / (2 * step)
    return result


def correlated(mf, frozen, triples=False):
    solver = cc.CCSD(mf, frozen=frozen) if frozen else cc.CCSD(mf)
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return (solver.e_tot, solver.ccsd_t()) if triples else solver.e_tot


# Two-orbital bond: closed form against diagonalization.
site_h, site_x, coupling = -12.0, -10.0, -4.0
_, vectors = np.linalg.eigh([[site_x, coupling], [coupling, site_h]])
model_charge = 1 - 2 * vectors[1, 0] ** 2
difference = site_x - site_h
closed_form = -difference / np.sqrt(difference**2 + 4 * coupling**2)
assert abs(model_charge - closed_form) < 1e-12
# With overlap, the charge must still follow the order of the site energies.
for overlap in (0.1, 0.3, 0.5):
    for x_energy in (-15.0, -13.0, -11.0, -9.0):
        for beta in (-14.0, -10.0):
            h = np.array([[x_energy, beta], [beta, site_h]])
            s = np.array([[1, overlap], [overlap, 1]])
            energies, vec = eigh(h, s)
            c = vec[:, 0]
            charge = 1 - 2 * c[1] * (s @ c)[1]
            ratio = (x_energy - energies[0]) / (site_h - energies[0])
            assert np.isclose(c[1]**2 / c[0]**2, ratio, rtol=1e-8)
            assert np.isclose(charge, c[0]**2 - c[1]**2, atol=1e-10)
            assert np.sign(charge) == np.sign(site_h - x_energy)

# Rough equilibrium geometries.
r_sih, r_ch, r_oh, r_hcl, r_sicl = 1.48, 1.09, 0.96, 1.275, 2.02
half = np.radians(104.5) / 2
molecules = {
    "SiH4": tetrahedral("Si", ["H"] * 4, [r_sih] * 4),
    "CH4": tetrahedral("C", ["H"] * 4, [r_ch] * 4),
    "H2O": [("O", np.zeros(3)),
            ("H", r_oh * np.array([0, np.sin(half), np.cos(half)])),
            ("H", r_oh * np.array([0, -np.sin(half), np.cos(half)]))],
    "HCl": [("Cl", np.zeros(3)), ("H", np.array([0, 0, r_hcl]))],
}
axes = {"SiH4": {2: 1.0}, "CH4": {2: 1.0},
        "H2O": {0: 1 / 3, 1: 1 / 3, 2: 1 / 3}, "HCl": {0: 2 / 3, 2: 1 / 3}}
fields, q_density, q_polar = {}, {}, {}
for name, atoms in molecules.items():
    fields[name] = mean_field(atoms)
    dm = fields[name].make_rdm1()
    q_density[name] = hirshfeld(fields[name].mol, dm)[1]
    q_polar[name] = polar_charge(atoms, 1, axes[name], dm)
silicon_polar = polar_charge(molecules["SiH4"], 0, {2: 1.0},
                             fields["SiH4"].make_rdm1())
assert abs(q_polar["SiH4"] + silicon_polar / 4) < 2e-3
assert q_density["SiH4"] < -0.03 and q_polar["SiH4"] < -0.1
assert abs(q_density["CH4"]) < 0.1 and abs(q_polar["CH4"]) < 0.1
for name in ("H2O", "HCl"):
    assert q_density[name] > 0.03 and q_polar[name] > 0.1

# Sensitivity of the density-based charge, and the effect of chlorine.
small_silane = mean_field(molecules["SiH4"], SMALL)
q_small = hirshfeld(small_silane.mol, small_silane.make_rdm1())[1]
functional = dft.RKS(small_silane.mol)
functional.xc = "pbe0"
functional.grids.level = 2
functional.kernel()
assert functional.converged
q_pbe0 = hirshfeld(functional.mol, functional.make_rdm1())[1]
q_stretch = []
for change in (-0.1, 0.1):
    mf = mean_field(tetrahedral("Si", ["H"] * 4, [r_sih + change] * 4), SMALL)
    q_stretch.append(hirshfeld(mf.mol, mf.make_rdm1())[1])
chlorinated = mean_field(tetrahedral("Si", ["H", "Cl", "Cl", "Cl"],
                                    [r_sih] + [r_sicl] * 3), SMALL)
q_chlorinated = hirshfeld(chlorinated.mol, chlorinated.make_rdm1())[1]
assert max(q_small, q_pbe0, *q_stretch) < 0
assert q_chlorinated > q_small

# Electronegativities from atomic ions; spins are those of the ground terms.
point = np.zeros(3)
hydride = correlated(mean_field([("H", point)], charge=-1), 0)
hydride_large = correlated(mean_field([("H", point)], "aug-cc-pvqz", -1), 0)
chi = {"H": -hydride * EV / 2}
atomic_ions = {}
for symbol, frozen, plus_spin, minus_spin in (("Si", 5, 1, 3), ("C", 1, 1, 3),
                                               ("Cl", 5, 2, 0)):
    plus = correlated(mean_field([(symbol, point)], charge=1, spin=plus_spin), frozen)
    minus = correlated(mean_field([(symbol, point)], charge=-1, spin=minus_spin), frozen)
    atomic_ions[symbol] = (plus, minus)
    chi[symbol] = (plus - minus) * EV / 2
assert chi["Si"] < chi["C"] < chi["H"] < chi["Cl"]

# Removal of H+ or H- with the remaining nuclei frozen.
proton_cost, hydride_cost, flattening, group_chi = {}, {}, {}, {}
for name, center, length, frozen in (("SiH4", "Si", r_sih, 5), ("CH4", "C", r_ch, 1)):
    parent = correlated(fields[name], frozen)
    fragment = [molecules[name][0]] + molecules[name][2:]
    cation = mean_field(fragment, charge=1)
    anion = mean_field(fragment, charge=-1)
    if name == "SiH4":
        plus, plus_t = correlated(cation, frozen, True)
        minus, minus_t = correlated(anion, frozen, True)
        triples_shift = (minus_t - plus_t) * EV
    else:
        plus, minus = correlated(cation, frozen), correlated(anion, frozen)
    proton_cost[name] = (minus - parent) * EV
    hydride_cost[name] = (plus + hydride - parent) * EV
    group_chi[name] = (plus - minus) * EV / 2
    flattening[name] = (cation.e_tot - mean_field(planar(center, length), charge=1).e_tot) * EV
parent = correlated(fields["HCl"], 5)
proton_cost["HCl"] = (atomic_ions["Cl"][1] - parent) * EV
hydride_cost["HCl"] = (atomic_ions["Cl"][0] + hydride - parent) * EV
group_chi["HCl"] = chi["Cl"]
gap = {name: proton_cost[name] - hydride_cost[name] for name in proton_cost}
assert gap["SiH4"] > 1 and gap["CH4"] > 1 and gap["HCl"] < -0.5
assert proton_cost["SiH4"] < proton_cost["CH4"]
assert hydride_cost["SiH4"] < hydride_cost["CH4"]
transfer = (hydride_cost["SiH4"] - flattening["SiH4"]
            - hydride_cost["CH4"] + flattening["CH4"])
assert transfer < 0
water_binding = (fields["H2O"].e_tot - mean_field(planar("O", 0.98), charge=1).e_tot) * EV
assert water_binding > gap["SiH4"]
thermal = constants.k * 900 / constants.e
assert thermal < 0.1 * gap["SiH4"]

print(f"Input bond lengths Si-H, C-H: {r_sih/10:.3f}, {r_ch/10:.3f} nm")
print(f"Input bond lengths O-H, H-Cl, Si-Cl: {r_oh/10:.3f}, {r_hcl/10:.4f}, {r_sicl/10:.3f} nm")
print("Input H-O-H angle:", f"{np.degrees(2*half):.1f} degrees")
print(f"Model site energies H, X and coupling: {site_h:.1f}, {site_x:.1f}, {coupling:.1f} eV")
print(f"Model charge on H, no overlap: {model_charge:+.3f} e")
for symbol in ("Si", "C", "H", "Cl"):
    print(f"Mulliken electronegativity of {symbol} atom: {chi[symbol]:.2f} eV")
for name in molecules:
    print(f"{name} H charge, Hirshfeld / polar: {q_density[name]:+.3f} / {q_polar[name]:+.3f} e")
print(f"SiH4 polar charge on Si, and minus one quarter: {silicon_polar:+.3f}, {-silicon_polar/4:+.3f} e")
print(f"SiH4 Mulliken H charge, aug-cc-pVDZ: {mulliken(fields['SiH4'])[1]:+.3f} e")
print(f"SiH4 Mulliken H charge, def2-SVP: {mulliken(small_silane)[1]:+.3f} e")
print(f"SiH4 Hirshfeld H charge, HF/def2-SVP: {q_small:+.3f} e")
print(f"SiH4 Hirshfeld H charge, PBE0/def2-SVP: {q_pbe0:+.3f} e")
print(f"Same HF charge, all bonds 0.01 nm shorter / longer: {q_stretch[0]:+.3f} / {q_stretch[1]:+.3f} e")
print(f"SiHCl3 Hirshfeld H charge, HF/def2-SVP: {q_chlorinated:+.3f} e")
for name in gap:
    print(f"{name} cost of removing H+ / H-: {proton_cost[name]:.2f} / {hydride_cost[name]:.2f} eV")
    print(f"{name} cost difference D_p - D_h: {gap[name]:+.2f} eV")
    print(f"{name} electronegativity of partner X: {group_chi[name]:.2f} eV")
for name in flattening:
    print(f"{name} cation energy released by flattening (HF): {flattening[name]:.2f} eV")
print(f"Hydride transfer SiH4 + CH3+ -> SiH3+ + CH4, flat cations: {transfer:.2f} eV")
print(f"Triples change of SiH4 cost difference: {triples_shift:+.3f} eV")
print(f"H- energy change, aug-cc-pVDZ to aug-cc-pVQZ: {(hydride_large-hydride)*EV:+.3f} eV")
print(f"Proton binding to one water (HF, flat H3O+, O-H 0.098 nm): {water_binding:.2f} eV")
print(f"Thermal energy kT at 900 K: {thermal:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Input bond lengths Si-H, C-H: 0.148, 0.109 nm
Input bond lengths O-H, H-Cl, Si-Cl: 0.096, 0.1275, 0.202 nm
Input H-O-H angle: 104.5 degrees
Model site energies H, X and coupling: -12.0, -10.0, -4.0 eV
Model charge on H, no overlap: -0.243 e
Mulliken electronegativity of Si atom: 4.63 eV
Mulliken electronegativity of C atom: 6.07 eV
Mulliken electronegativity of H atom: 7.13 eV
Mulliken electronegativity of Cl atom: 7.97 eV
SiH4 H charge, Hirshfeld / polar: -0.089 / -0.271 e
CH4 H charge, Hirshfeld / polar: +0.031 / -0.020 e
H2O H charge, Hirshfeld / polar: +0.171 / +0.281 e
HCl H charge, Hirshfeld / polar: +0.131 / +0.211 e
SiH4 polar charge on Si, and minus one quarter: +1.083, -0.271 e
SiH4 Mulliken H charge, aug-cc-pVDZ: -0.088 e
SiH4 Mulliken H charge, def2-SVP: -0.145 e
SiH4 Hirshfeld H charge, HF/def2-SVP: -0.081 e
SiH4 Hirshfeld H charge, PBE0/def2-SVP: -0.061 e
Same HF charge, all bonds 0.01 nm shorter / longer: -0.089 / -0.074 e
SiHCl3 Hirshfeld H charge, HF/def2-SVP: -0.067 e
SiH4 cost of removing H+ / H-: 16.75 / 12.16 eV
SiH4 cost difference D_p - D_h: +4.59 eV
SiH4 electronegativity of partner X: 4.83 eV
CH4 cost of removing H+ / H-: 18.46 / 14.84 eV
CH4 cost difference D_p - D_h: +3.61 eV
CH4 electronegativity of partner X: 5.32 eV
HCl cost of removing H+ / H-: 14.53 / 16.20 eV
HCl cost difference D_p - D_h: -1.67 eV
HCl electronegativity of partner X: 7.97 eV
SiH4 cation energy released by flattening (HF): 1.03 eV
CH4 cation energy released by flattening (HF): 1.38 eV
Hydride transfer SiH4 + CH3+ -> SiH3+ + CH4, flat cations: -2.34 eV
Triples change of SiH4 cost difference: -0.076 eV
H- energy change, aug-cc-pVDZ to aug-cc-pVQZ: -0.085 eV
Proton binding to one water (HF, flat H3O+, O-H 0.098 nm): 7.45 eV
Thermal energy kT at 900 K: 0.078 eV
ALL CHECKS PASSED
```
